\section*{Tortuous percolation paths and the low-density breakdown hazard of thin insulators}

\section{Situation and model}

A thin insulating film under electrical stress collects defects. Charge can hop between neighbouring defects, and the film breaks down when a chain of them joins the two electrodes. If chains must run straight through the film, each column of cells fails on its own and the statistics are elementary. If a chain may step sideways as it descends, far more chains are available. The question is how this changes the failure probability and its growth with defect density.

Divide the film into cubic cells of edge $a$, in $n\ge 2$ layers of $N$ cells each. The lateral boundaries are periodic and each lateral side is at least three cells long. Each cell is defective with probability $p$, independently of the others. A path takes one cell per layer; its successor is the cell directly below or one of the eight cells around that one. A path is complete when its $n$ cells are all defective, and the device fails when some path is complete. Each electrode touches every cell of its adjoining layer.

Let $F$ be the failure probability, $S=1-F$ the survival probability, and
\begin{equation}
H=-\ln(1-F)=-\ln S
\end{equation}
the cumulative hazard. The hazard rate is $dH/dt$. The result derived below is
\begin{equation}
H=N\,9^{\,n-1}p^n\,[1+O(p)]\qquad(p\to0),
\label{main}
\end{equation}
with an error term that is uniform in $N$, so the law also serves large devices with $H\approx1$. It is a leading-order law: as $p$ grows from zero, both the factor and the local exponent at first fall below these values.

\section{Counting paths}

Straight columns share no cells. A column survives with probability $1-p^n$, so
\begin{equation}
H_0=-N\ln(1-p^n)=Np^n[1+O(p^n)].
\label{straight}
\end{equation}

For tortuous paths there are $N$ starting cells and nine choices at each of $n-1$ steps, which gives
\begin{equation}
M=N\,9^{\,n-1},\qquad \mu=Mp^n,
\end{equation}
where $\mu$ is the mean number of complete paths. These paths share cells, so $S$ is not simply $(1-p^n)^M$. Two bounds control the overlap.

\subsection{Upper bound on the hazard}

Call a function of the defect pattern increasing if adding a defect never lowers it. For increasing $f,g$ and independent cells, Harris's inequality states $\langle fg\rangle\ge\langle f\rangle\langle g\rangle$. For one cell,
\begin{equation}
\langle fg\rangle-\langle f\rangle\langle g\rangle
=p(1-p)[f(1)-f(0)][g(1)-g(0)]\ge0 .
\end{equation}
For more cells, fix the last one and apply the inequality to the rest. The two conditional means are increasing functions of the last cell, so the one-cell case completes the induction. Two decreasing functions obey the same inequality; for one of each kind it is reversed.

Let $A_i$ be the event that path $i$ is complete. The events ``$A_i$ does not occur'' are all decreasing, hence
\begin{equation}
S\ge(1-p^n)^M,\qquad H\le -M\ln(1-p^n)=\mu[1+O(p^n)].
\label{upper}
\end{equation}

\subsection{Lower bound on the hazard}

Number the paths. For path $i$, let $B$ be the event that no earlier path overlapping it is complete, and $C$ the event that no earlier path disjoint from it is complete. Since $P(B|C)\le1$,
\begin{equation}
P(A_i|B\cap C)\ge P(A_i\cap B|C)=P(A_i|C)\,P(B|A_i\cap C).
\end{equation}
Here $P(A_i|C)=p^n$, because $C$ involves no cell of path $i$. Given $A_i$, the other cells are still independent; $C$ is decreasing and $A_j$ increasing, so $P(A_j|A_i\cap C)\le P(A_j|A_i)$. Therefore
\begin{equation}
P(A_i|B\cap C)\ge p^n-\sum_{j<i,\;j\sim i}P(A_i\cap A_j),
\end{equation}
where $j\sim i$ means that the two paths share a cell. Now $S$ is the product over $i$ of $1-P(A_i|B\cap C)$, and $1-x\le e^{-x}$. Each overlapping pair appears once, so
\begin{equation}
H\ge\mu-\frac{\Delta}{2},\qquad
\Delta=\sum_{i\ne j,\;i\sim j}p^{|i\cup j|},
\label{lower}
\end{equation}
with $\Delta$ summed over ordered pairs and $|i\cup j|$ the number of distinct cells in the pair.

Through any given cell pass $9^{n-1}$ paths, so at most $n9^{n-1}$ paths meet a given path. Each different path needs at least one further defect. Thus $\Delta/\mu\le n9^{n-1}p$, independently of $N$. Together, (\ref{upper}) and (\ref{lower}) prove (\ref{main}), and division by (\ref{straight}) gives
\begin{equation}
\frac{H}{H_0}=9^{\,n-1}[1+O(p)] .
\end{equation}
The exponent is $n$ in both cases because a failure needs at least one defect in each layer. Tortuosity multiplies the number of minimal failure sets and leaves their size unchanged.

\subsection{Evaluating the overlap sum}

The estimate $n9^{n-1}p$ proves the limit but is too crude for numerical use. The sum can be evaluated by following the lateral displacement $\mathbf r$ between two paths. Let $T(\mathbf r)$ be the weight of pairs that have met and $U(\mathbf r)$ that of pairs that have not. Start in the first layer with $U(\mathbf r)=1$ for every displacement and $T(\mathbf r)=0$. At each further layer, convolve both arrays twice with the $3\times3$ box of ones. In every layer, including the first, then replace $T(\mathbf 0)$ by $[T(\mathbf 0)+U(\mathbf 0)]/p$ and set $U(\mathbf 0)=0$. Each shared cell thus contributes $1/p$, and after the last layer
\begin{equation}
\frac{\Delta}{\mu}=\frac{p^n}{9^{n-1}}\sum_{\mathbf r}T(\mathbf r)-1,
\end{equation}
where the final $-1$ removes pairs of identical paths.

\section{First correction and local slope}

Take lateral sides of at least five cells and fixed $N$. By inclusion and exclusion, $F$ equals $\mu$ minus the probabilities that pairs of paths are both complete, plus terms from three or more paths. At order $p^{n+1}$ the union has $n+1$ cells: one layer holds two and every other layer one. Such a set contains at most two paths, so triples do not enter. Since $H-F=O(F^2)=O(p^{2n})$ and $2n\ge n+2$, the same term appears in $H$.

It remains to count the paths that differ from a given one in a single cell. An end cell has eight replacements, which gives 16 for the two ends. An interior cell can be replaced by another common neighbour of the cells above and below it. Along one lateral axis, two steps give displacements $-2,\dots,2$ in $1,2,3,2,1$ ways. The squares sum to 19, and for two axes to $19^2=361$. Averaged over the 81 two-step routes, there are $361/81$ possible intermediate cells, hence $280/81$ replacements. Counting each pair once halves the total:
\begin{equation}
\frac{H}{\mu}=1-c_1p+O(p^2),\qquad
c_1=8+\frac{140}{81}(n-2).
\label{c1}
\end{equation}

The coefficient also holds for large areas, with error $o(p)$ uniform in $N$. Equation (\ref{lower}) supplies the lower side. For the upper side, group the paths by starting cell into blocks of side about $m$. Harris's inequality bounds $H$ by the sum of the block hazards. Each block obeys the expansion above, apart from a fraction of order $1/m$ of pairs lost at its edge, and $m$ can be taken as large as desired.

At fixed $N$, differentiating the logarithm of (\ref{c1}) gives
\begin{equation}
\frac{d\ln H}{d\ln p}=n-c_1p+O(p^2).
\end{equation}
The exponent $n$ is therefore the low-density limit of the local slope. The condition for using the leading law is $c_1p\ll1$; $\mu$ need not be small.

\subsection{A solvable case and the loss of the power law}

On a $3\times3$ periodic lattice every cell has all nine cells of the next layer as successors. Failure then requires at least one defect in each layer and nothing more:
\begin{equation}
F=[1-(1-p)^9]^n=(9p)^n[1-4np+O(p^2)].
\end{equation}
With $N=9$ the leading term is $N9^{n-1}p^n$, as required. For $n=2$ the correction is $8p$, as in (\ref{c1}); for $n>2$ it differs because displacements wrap around the small lattice. Once $9p$ is of order one, the chance that a layer contains a defect is no longer proportional to $p$, and the power law is lost. At still larger $p$, $F$ saturates at one.

An exact summation over the reachable sets of a $4\times4$ lattice with $n=4$ shows the same trend. This lattice is too narrow for (\ref{c1}): the displacements $\pm2$ coincide, the squares sum to 21 per axis instead of 19, and the first-order coefficient is $8+2\cdot180/81=12.44$ instead of 11.46. At $p=10^{-4}$, $H/(Np^4)=728.09$, against $9^3=729$. At $p=0.01$, $H/\mu=0.881$ and the local slope is 3.87; at $p=0.1$ they are 0.269 and 2.78. These values depend somewhat on the lattice size: for sides of 6 to 10 cells, $H/\mu$ at $p=0.1$ is about 0.28.

A Monte Carlo calculation tests a large area with $\mu$ near one: $n=3$, $110\times110$ cells per layer, $p=0.01$ and 6000 samples. It gives $H=0.903\pm0.016$ (one standard error). The leading law gives 0.980, the first correction lowers this to 0.885, and straight columns would give 0.0121.

\subsection{Links within a layer}

Suppose defects may also connect sideways within a layer, or back upwards. A complete path of $n$ defects still has one per layer, so the leading term is unchanged. With $n+1$ defects, a new failure set has two laterally adjacent defects $u,v$ in an interior layer, where the defect above touches $u$ but not $v$ and the defect below touches $v$ but not $u$. If $u,v$ share a face (four directions), there are three choices above and three below. If they are diagonal neighbours (four directions), there are five and five. The count is $4\cdot9+4\cdot25=136$ per site and interior layer, with $9^{n-3}$ ways to complete the path. Relative to $9^{n-1}$ this adds $136/81$ per interior layer, so
\begin{equation}
c_1^{\rm side}=8+\frac{4}{81}(n-2).
\end{equation}
Enumeration of all relevant defect sets for $n=3$ on a $5\times5$ lattice gives $c_1=9.72840$ without and $8.04938$ with these links, in agreement with $8+140/81$ and $8+4/81$.

\section{Hazard rate and time}

A cumulative law does not by itself fix the rate, so the derivative needs its own argument. Give cell $c$ its own defect probability $p_c$. Then $S$ is linear in $p_c$, and $-\partial S/\partial p_c$ is the probability that $c$ is pivotal: the device survives if $c$ is sound and fails if $c$ is defective. Summing over cells,
\begin{equation}
\frac{dH}{dp}=\frac1S\sum_cP(c\ \hbox{pivotal}).
\end{equation}
Let $S_c$ be the probability that no path avoiding $c$ is complete. Since $c$ is sound with probability $1-p$, $S\le S_c\le S/(1-p)$.

If $c$ is pivotal, some path through $c$ has its other $n-1$ cells defective while no path avoiding $c$ is complete. By Harris's inequality each such path contributes at most $p^{n-1}S_c$. There are $nM$ pairs of a path and one of its cells, hence
\begin{equation}
\frac{dH}{dp}\le\frac{nMp^{n-1}}{1-p}.
\end{equation}

For the lower side, take a path $i$ through $c$ whose other cells are defective. The paths disjoint from $i$ are all incomplete with probability at least $S$. Those that avoid $c$ but meet $i$ are all incomplete with probability at least $1-n9^{n-1}p$. Both events are decreasing, so they occur together with probability at least $S(1-n9^{n-1}p)$. Two paths through $c$ may qualify at once; subtracting these pairs costs at most $9^{n-1}p^nS/(1-p)$ per path. Consequently
\begin{equation}
\frac{dH}{dp}=nMp^{n-1}[1+O(p)]
\end{equation}
uniformly in $N$. For straight columns $dH_0/dp=nNp^{n-1}/(1-p^n)$. If both path rules are given the same $p(t)$, the factor $dp/dt$ cancels and the hazard rates also stand in the ratio $9^{n-1}$ at low density.

Now let $p=p_0(t/t_0)^\alpha$ while $p\ll1$. Then
\begin{equation}
H\simeq\left(\frac{t}{t_{63}}\right)^{\beta},\qquad
\beta=n\alpha,\qquad
t_{63}=t_0\left(\frac{M^{-1/n}}{p_0}\right)^{1/\alpha}.
\label{weibull}
\end{equation}
This is a Weibull law, and $t_{63}$ is the time at which $H=1$ and $F=1-e^{-1}=63.2\,\%$. Replacing $M$ by $N$ gives the straight-column time, so at equal failure probability
\begin{equation}
\frac{t_{\rm straight}}{t_{\rm tortuous}}=9^{(n-1)/\beta}.
\end{equation}

On a plot of $\ln H$ against $\ln t$, tortuosity shifts the line upwards by $(n-1)\ln9$ without turning it. At one thickness and to leading order in $p$, this cannot be distinguished from a larger effective area. Thickness separates tortuosity from a pure change of area: at fixed $p$, an added layer multiplies the leading hazard by $9p$ for tortuous paths and by $p$ for straight ones. This test needs $p$ or the area from an independent source, because $N9^{n-1}p^n=(N/9)(9p)^n$: straight columns with $N/9$ cells and defect probability $9p$ give the same leading hazard at every thickness.

\section{Worked example: a gate-oxide regime}

Take a film 4~nm thick with $a=1$~nm, so $n=4$, and a device $100\,\mu$m on a side, so $N=(10^5)^2=10^{10}$. Let $p=10^{-4}$ at $t_0=10^4$~s and $\alpha=0.5$; then $\beta=2$. At $t_0$ the defect density is $p/a^3=10^{17}\,{\rm cm^{-3}}$ and
\begin{align}
H_0&=10^{10}(10^{-4})^4=1.00\times10^{-6},\\
H&=729\times10^{-6}=7.29\times10^{-4}.
\end{align}
The defect probabilities at which $H=1$ are
\begin{align}
p_{\rm straight}&=(10^{10})^{-1/4}=3.16\times10^{-3},\\
p_{\rm tortuous}&=(7.29\times10^{12})^{-1/4}=6.09\times10^{-4},
\end{align}
or densities of $3.16\times10^{18}$ and $6.09\times10^{17}\,{\rm cm^{-3}}$. Their ratio is 5.20. Since $1/\alpha=2$, (\ref{weibull}) gives
\begin{align}
t_{63,\rm straight}&=10^4(31.62)^2\,{\rm s}=1.00\times10^7\,{\rm s}\approx2780\,{\rm h},\\
t_{63,\rm tortuous}&=10^4(6.086)^2\,{\rm s}=3.70\times10^5\,{\rm s}\approx103\,{\rm h}.
\end{align}
The ratio is $9^{3/2}=27$. It is the same at 0.01\,\% failure, where the times are $1.00\times10^5$ and $3.70\times10^3$~s.

At the tortuous critical density, $c_1=11.46$ lowers the hazard by 0.70\,\%. The bounds (\ref{upper}) and (\ref{lower}) place $H$ between 0.993 and 1.000. Sideways links raise it by 0.20\,\%, and open instead of periodic device edges lower it by 0.003\,\%. For this example the lattice statistics are therefore accurate to about one per cent; the physical assumptions matter more.

\subsection{Assumptions that move the number}

\paragraph{Link rule.} The nine successors lie at centre distances $a$, $\sqrt2a$ and $\sqrt3a$, and the model treats them as equally conducting. If the four corner links fail, five successors remain. The same count gives $5^3=125$ in place of 729, and $t_{63}$ rises to $8.94\times10^5$~s with $p(t)$ held fixed.

\paragraph{Thickness.} In a region with one layer fewer, the leading hazard per unit area is larger by $1/(9p)=183$ at the tortuous critical density. If 1\,\% of the area is thinner in this way, in patches much wider than a cell, the total hazard is multiplied by $0.99+0.01\times183=2.82$. The slope also falls below $n$, because the thin part follows $p^{n-1}$. These figures take the same $p$ everywhere. At a common voltage the field is higher in the thin part, so defects form faster there and the hazard rises further: doubling $p$ in the thin part alone would raise the factor from 2.82 to 15.6.

\paragraph{Correlated generation.} Suppose a cell becomes defective $\kappa$ times faster when it lies beside one or more existing defects, where ``beside'' includes contact at an edge or a corner. On one path, all orders of arrival share the same leading power of the dose, and each arrival beside an earlier defect contributes a factor $\kappa$. For $n=4$, 8 of the 24 orders have three such arrivals and 16 have two. With $\kappa=2$ the hazard is multiplied by
\begin{equation}
\frac{8\cdot2^3+16\cdot2^2}{24}=5.33 .
\end{equation}
As a check, let the dose be the isolated-cell rate times time. At a dose of 0.003 a master equation for the four cells gives a completion probability of 5.29 times the fourth power of the dose; the small difference from 5.33 is a higher-order effect of the finite dose. At leading order straight columns gain the same factor, so the ratio $9^{n-1}$ survives while the absolute lifetime does not.

\subsection{Relation to real oxides}

The thickness and cell size are round values meant for the regime of thermally grown SiO$_2$ gate oxides under accelerated stress, where films of a few nanometres and effective defect sizes of roughly 1~nm are typical. The value of $p$ at $t_0$ and the exponent $\alpha$ are illustrative and not fitted to data; the times depend on both, and the lifetime ratio depends on $\alpha$. Field and temperature enter through $p(t)$, so the times above are not operating lifetimes. Real SiO$_2$ is amorphous, and the number nine belongs to the cubic link rule, not to the material. Real films also break the assumption of uniform thickness. The loss of a full 1~nm layer is a severe case, since single atomic steps on silicon are well below 1~nm high, but it shows the sensitivity: at the tortuous critical density, even with equal $p$ everywhere, 1\,\% of the area changes the hazard by a factor of 2.8, far more than the lattice corrections. At lower density the factor is larger, for example 12 at $p=10^{-4}$.

\section{Use in a calculation}

For given $n$, $N$ and $p$, and lateral sides of at least five cells, compute $\ln\mu=\ln N+(n-1)\ln9+n\ln p$, then $c_1p$. If $c_1p$ is small compared with one, use $H\simeq\mu(1-c_1p)$ and $F=1-e^{-H}$; for small $H$, evaluate $F$ as $-\mathrm{expm1}(-H)$ to avoid cancellation. If $c_1p$ is not small, neither the factor $9^{n-1}$ nor the exponent $n$ should be used, and the lattice must be summed or simulated. The numerical output that follows writes $p$ for the defect probability, as here.

\section*{Table of computed values}
\begin{verbatim}
exact 4x4 lattice, n=4: hazard/(N p^4) at p=1e-4: 728.09
  p=0.001: hazard/leading law 0.9876, local slope 3.9875
  p=0.01: hazard/leading law 0.8808, local slope 3.8706
  p=0.1: hazard/leading law 0.2687, local slope 2.7792
c1 by enumeration, n=3, downward links only: 9.72840
c1 by enumeration, n=3, with sideways links: 8.04938
Monte Carlo: n=3, side=110 cells, p=0.01, samples=6000
  hazard found 0.903 +- 0.016 (one standard error)
  leading law 0.980, with first correction 0.885
  straight-column hazard 0.0121
EXAMPLE thickness 4.0 nm, cell 1.0 nm, layers n=4
device edge 100.0 um, cells per layer N=1.000e+10
p=0.0001 at 10000 s, alpha=0.5, Weibull slope beta=2.0
defect density at 10000 s: 1.000e+17 cm^-3
path factor 9^(n-1): 729
hazard at 10000 s, straight: 1.000e-06
hazard at 10000 s, tortuous: 7.290e-04
critical p (hazard 1), straight: 3.1623e-03
critical p (hazard 1), tortuous: 6.0858e-04
critical density, straight: 3.162e+18 cm^-3
critical density, tortuous: 6.086e+17 cm^-3
critical density ratio: 5.196
time to 63.2 %, straight: 1.0000e+07 s = 2777.8 h
time to 63.2 %, tortuous: 3.7037e+05 s = 102.9 h
time ratio straight/tortuous: 27.00
time to 0.01 %, straight: 1.0000e+05 s
time to 0.01 %, tortuous: 3.7038e+03 s
bounds on hazard at tortuous critical p: 0.99298 to 1.00000
NEGLECTED EFFECTS at the tortuous critical p
c1 for n=4: 11.4568; hazard lowered by 0.697 %
sideways links raise hazard by 0.204 %
open device edges lower hazard by 0.00296 %
no corner links (5 successors): path factor 125, time to 63.2 % 8.944e+05 s
one layer fewer: local hazard times 182.6
1 % of area one layer thinner: total hazard times 2.82
generation x2 beside a defect: hazard times 5.333
  same from master equation at dose 0.003: 5.288
\end{verbatim}
